**Bare-Coulomb suppression of f-type impurity scattering in silicon**

For plane waves and constant permittivity, the squared matrix elements obey $|M(q_f)|^2/|M(q_1)|^2=(q_1/q_f)^4$. Here $q_f=\sqrt2\,k_0$ is the direct transfer between valleys on perpendicular axes, $k_0$ is the distance of a valley minimum from the zone centre, and $q_1=1\ \mathrm{nm^{-1}}$ is the reference transfer. The program asserts that radial quadrature of the Coulomb transform agrees with this ratio, and the output gives $2.67\times10^{-5}$ for both. It also asserts the valley geometry, the shortest equivalent transfers, and the Bloch expansion on a random one-dimensional example. Further assertions compare the Resta dielectric function with quadrature of the screening charge, the carrier response with a Fermi integral, and the thermal range of transfers with sampled states. The output shows that incomplete valence screening raises the direct ratio to $3.4\times10^{-4}$ in the Resta model. For plane waves, a uniform central-cell well 0.73 eV deep matches the constant-permittivity Coulomb amplitude at $q_f$, but supplies only 0.94% of it at $q_1$.

## Verification by program

```python
"""
Result under test: for a bare Coulomb impurity in silicon, plane-wave states give
    |M(q_f)|^2 / |M(q_1)|^2 = (q_1/q_f)^4, about 3e-5,
q_f = sqrt(2) k0 : direct transfer between valleys on perpendicular cube axes
k0               : distance of a valley minimum from the zone centre
q_1 = 1 per nm   : reference transfer
M = V(q)/volume  : V(q) is the Fourier integral of the potential energy
Only the long-range Coulomb part with constant permittivity is in the result.
The program also evaluates simple models of screening, thermal spread and the
central cell (for plane waves), and three Bloch terms with unit weights.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq

# Rough typical silicon inputs
lattice = 0.543
valley_fraction = 0.85
eps_static = 11.7
mass_long, mass_trans = 0.92, 0.19
temperature = 300.0
density_cm3 = 1e17
q_ref = 1.0

coulomb = const.e / const.epsilon_0 * 1e9       # e^2/epsilon_0 in eV nm
kT_joule = const.k * temperature
kT = kT_joule / const.e
zone_unit = 2 * np.pi / lattice
k0 = valley_fraction * zone_unit
q_f = np.sqrt(2) * k0

# Valley geometry by enumeration
valleys = [sign * k0 * axis for axis in np.eye(3) for sign in (1, -1)]
f_transfers = [v - valleys[0] for v in valleys[1:]
               if abs(np.dot(v, valleys[0])) < 1e-9]
g_transfers = [v - valleys[0] for v in valleys[1:]
               if np.dot(v, valleys[0]) < -1e-9]
assert len(f_transfers) == 4 and len(g_transfers) == 1
assert np.allclose([np.linalg.norm(v) for v in f_transfers], q_f)

# Angular average of a plane wave
nodes, weights = np.polynomial.legendre.leggauss(60)
for phase in (0.3, 2.0, 13.9):
    average = 0.5 * np.sum(weights * np.exp(-1j * phase * nodes))
    assert abs(average - np.sin(phase) / phase) < 1e-12

# Fourier integral of exp(-decay*r)/r, then the limit of zero decay
radius_grid = np.linspace(0.0, 1000.0, 500001)


def yukawa_integral(q, decay):
    integrand = np.sin(q * radius_grid) * np.exp(-decay * radius_grid)
    return 4 * np.pi / q * simpson(integrand, x=radius_grid)


def bare_integral(q):
    return (4 * yukawa_integral(q, 0.04) - yukawa_integral(q, 0.08)) / 3


for q in (q_ref, q_f):
    for decay in (0.04, 0.08, 0.5):
        formula = 4 * np.pi / (q**2 + decay**2)
        assert abs(yukawa_integral(q, decay) / formula - 1) < 1e-5
    assert abs(bare_integral(q) * q**2 / (4 * np.pi) - 1) < 1e-4


def coulomb_amplitude(q):
    return coulomb / (eps_static * q**2)


amp_ref, amp_f = coulomb_amplitude(q_ref), coulomb_amplitude(q_f)
ratio = (q_ref / q_f)**4
ratio_numeric = (bare_integral(q_f) / bare_integral(q_ref))**2
assert abs(ratio_numeric / ratio - 1) < 2e-4
assert 2.5e-5 < ratio < 3.5e-5


def ratio_at_fraction(fraction):
    return (q_ref / (np.sqrt(2) * fraction * zone_unit))**4


# Equivalent transfers from the reciprocal lattice of the fcc crystal
primitive = lattice / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
lengths = sorted(np.linalg.norm(f_transfers[0] + np.array(n) @ reciprocal)
                 for n in itertools.product(range(-4, 5), repeat=3))
q_short = zone_unit * np.sqrt(1 + 2 * (1 - valley_fraction)**2)
assert np.allclose(lengths[:3], [q_short, q_short, q_f])
assert lengths[3] > q_f * 1.01
ratio_short = (q_ref / q_short)**4
ratio_three = sum((q_ref / q)**2 for q in lengths[:3])**2

# Bloch expansion of a matrix element, on random 1D periodic functions
rng = np.random.default_rng(4)
initial = rng.normal(size=5) + 1j * rng.normal(size=5)
final = rng.normal(size=5) + 1j * rng.normal(size=5)
initial /= np.linalg.norm(initial)
final /= np.linalg.norm(final)
x = np.linspace(-2, 2, 8001)
u_initial = sum(initial[n] * np.exp(2j * np.pi * n * x) for n in range(5))
u_final = sum(final[n] * np.exp(2j * np.pi * n * x) for n in range(5))
width, transfer = 0.1, 5.1
well = np.exp(-x**2 / (2 * width**2))
direct = np.sum(np.exp(-1j * transfer * x) * u_final.conj()
                * u_initial * well) * (x[1] - x[0])
expansion = 0
for m in range(-4, 5):
    overlap = sum(final[n].conjugate() * initial[n + m]
                  for n in range(5) if 0 <= n + m < 5)
    assert abs(overlap) <= 1 + 1e-12
    q_shifted = transfer - 2 * np.pi * m
    expansion += (overlap * width * np.sqrt(2 * np.pi)
                  * np.exp(-(q_shifted * width)**2 / 2))
assert abs(direct - expansion) < 1e-10

# Valence screening: Thomas-Fermi ion with a finite screening radius
valence_density = 32 / lattice**3
k_fermi = (3 * np.pi**2 * valence_density)**(1 / 3)
bohr = const.physical_constants["Bohr radius"][0] * 1e9
k_tf = np.sqrt(4 * k_fermi / (np.pi * bohr))
hbar2_over_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
fermi_energy = hbar2_over_2m * k_fermi**2


def free_density(energy):
    return (energy / hbar2_over_2m)**1.5 / (3 * np.pi**2)


step = 1e-4 * fermi_energy
state_density = (free_density(fermi_energy + step)
                 - free_density(fermi_energy - step)) / (2 * step)
assert abs(coulomb * state_density / k_tf**2 - 1) < 1e-6
kR = brentq(lambda t: np.sinh(t) / t - eps_static, 1, 10)
screen_radius = kR / k_tf


def eps_valence(q):
    qR = q * screen_radius
    return (k_tf**2 + q**2) / (
        k_tf**2 * np.sin(qR) / (eps_static * qR) + q**2)


def remaining_charge(q):
    # Unit ion charge plus the Fourier integral of the induced charge
    def induced(r):
        return (k_tf**2 * r * np.sinh(k_tf * (screen_radius - r))
                / np.sinh(kR) * np.sinc(q * r / np.pi))
    return 1 - quad(induced, 0, screen_radius, epsabs=1e-12)[0]


assert abs(remaining_charge(0.0) * eps_static - 1) < 1e-8
for q in (q_ref, q_short, q_f):
    assert abs(remaining_charge(q) * eps_valence(q) - 1) < 1e-8
valence_factor = (eps_valence(q_ref) / eps_valence(q_f))**2
ratio_valence = ratio * valence_factor
ratio_three_valence = sum((q_ref / q)**2 * eps_valence(q_ref) / eps_valence(q)
                          for q in lengths[:3])**2

# Free-carrier screening and degeneracy
density = density_cm3 * 1e-21                   # per nm^3
beta = np.sqrt(coulomb * density / (eps_static * kT))
mass_dos = (mass_long * mass_trans**2)**(1 / 3) * const.m_e
band_density = (12 * (mass_dos * kT_joule
                      / (2 * np.pi * const.hbar**2))**1.5 * 1e-27)


def carrier_density(eta):
    # Substitution energy/kT = s^2 removes the square-root edge
    integral = quad(lambda s: 2 * s**2 / (1 + np.exp(s**2 - eta)), 0, 8)[0]
    return band_density * 2 / np.sqrt(np.pi) * integral


eta = brentq(lambda t: carrier_density(t) / density - 1, -15, 2)
response = (carrier_density(eta + 1e-3)
            - carrier_density(eta - 1e-3)) / (2e-3 * density)
assert abs(response - 1) < 0.01                 # nondegenerate response n/kT
carrier_factor = ((q_ref**2 + beta**2) / q_ref**2
                  * q_f**2 / (q_f**2 + beta**2))**2

# Spread of transfers for states at energy kT in each anisotropic valley
k_long = np.sqrt(2 * mass_long * const.m_e * kT_joule) / const.hbar * 1e-9
k_trans = np.sqrt(2 * mass_trans * const.m_e * kT_joule) / const.hbar * 1e-9
spread = np.sqrt(2 * (k_long**2 + k_trans**2))
q_min, q_max = q_f - spread, q_f + spread
angle = np.linspace(0, 2 * np.pi, 721)
first, second = np.meshgrid(angle, angle)
plane_q = np.hypot(k_trans * np.cos(second) - k0 - k_long * np.cos(first),
                   k0 + k_long * np.sin(second) - k_trans * np.sin(first))
assert abs(plane_q.min() - q_min) < 1e-3
assert abs(plane_q.max() - q_max) < 1e-3
points = rng.normal(size=(2, 200000, 3))
points /= np.linalg.norm(points, axis=2, keepdims=True)
start = points[0] * [k_long, k_trans, k_trans] + [k0, 0, 0]
end = points[1] * [k_trans, k_long, k_trans] + [0, k0, 0]
space_q = np.linalg.norm(end - start, axis=1)
assert space_q.min() >= q_min - 1e-9 and space_q.max() <= q_max + 1e-9

# Uniform central-cell well filling one atomic volume
atom_volume = lattice**3 / 8
well_radius = (3 * atom_volume / (4 * np.pi))**(1 / 3)


def sphere_factor(q):
    z = q * well_radius
    return 3 * (np.sin(z) - z * np.cos(z)) / z**3


for q in (q_ref, q_f):
    volume_integral = quad(lambda r: 4 * np.pi * r**2
                           * np.sinc(q * r / np.pi), 0, well_radius)[0]
    assert abs(volume_integral / atom_volume - sphere_factor(q)) < 1e-9
well_depth = amp_f / (atom_volume * sphere_factor(q_f))
well_share_ref = well_depth * atom_volume * sphere_factor(q_ref) / amp_ref

print("INPUTS (rough typical silicon values)")
print(f"lattice constant: {lattice:.3f} nm")
print(f"valley position / (2 pi/a): {valley_fraction:.2f}")
print(f"static relative permittivity: {eps_static:.1f}")
print(f"masses, long. and trans.: {mass_long:.2f}, {mass_trans:.2f} m0")
print(f"temperature: {temperature:.0f} K")
print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"reference transfer q1: {q_ref:.1f} nm^-1")
print("MAIN ESTIMATE")
print(f"2 pi/a: {zone_unit:.3f} nm^-1")
print(f"valley wavevector k0: {k0:.3f} nm^-1")
print(f"direct f transfer q_f: {q_f:.3f} nm^-1")
print(f"f partners, g partners: {len(f_transfers)}, {len(g_transfers)}")
print(f"e^2/epsilon_0: {coulomb:.3f} eV nm")
print(f"Coulomb |V(q1)|: {amp_ref:.4f} eV nm^3")
print(f"Coulomb |V(q_f)|: {amp_f:.6f} eV nm^3")
print(f"amplitude ratio: {amp_f / amp_ref:.3e}")
print(f"squared ratio, formula: {ratio:.3e}")
print(f"squared ratio, quadrature: {ratio_numeric:.3e}")
print(f"squared ratio at k0 fraction 0.83: {ratio_at_fraction(0.83):.2e}")
print(f"squared ratio at k0 fraction 0.87: {ratio_at_fraction(0.87):.2e}")
print("BLOCH TERMS LEFT OUT")
print(f"shortest equivalent f transfer: {q_short:.3f} nm^-1")
print(f"squared ratio, one shortest term: {ratio_short:.2e}")
print(f"three terms in phase, unit weights: {ratio_three:.2e}")
print("VALENCE SCREENING (Resta model)")
print(f"valence Fermi wavevector: {k_fermi:.2f} nm^-1")
print(f"Thomas-Fermi wavevector k: {k_tf:.2f} nm^-1")
print(f"kR and screening radius R: {kR:.3f}, {screen_radius:.4f} nm")
print(f"epsilon at q1, q_f: {eps_valence(q_ref):.2f}, {eps_valence(q_f):.2f}")
print(f"factor on squared ratio: {valence_factor:.1f}")
print(f"squared ratio with this factor: {ratio_valence:.2e}")
print(f"three Bloch terms, also screened: {ratio_three_valence:.2e}")
print("FREE CARRIERS AND THERMAL SPREAD")
print(f"inverse Debye length beta: {beta:.4f} nm^-1")
print(f"free-carrier factor on squared ratio (Debye, upper value): {carrier_factor:.4f}")
print(f"density / band density of states: {density / band_density:.4f}")
print(f"thermal k, long. and trans.: {k_long:.3f}, {k_trans:.3f} nm^-1")
print(f"f transfer range at energy kT: {q_min:.2f} to {q_max:.2f} nm^-1")
print(f"squared ratio, largest transfer: {(q_ref / q_max)**4:.2e}")
print(f"squared ratio, smallest transfer: {(q_ref / q_min)**4:.2e}")
print("CENTRAL CELL")
print(f"atomic volume: {atom_volume:.5f} nm^3")
print(f"equal-volume sphere radius: {well_radius:.4f} nm")
print(f"sphere form factor at q_f: {sphere_factor(q_f):.3f}")
print(f"plane-wave well depth matching Coulomb at q_f: {well_depth:.3f} eV")
print(f"same well / Coulomb amplitude at q1: {100 * well_share_ref:.2f} %")
print("no test failed")
```

It prints:

```
INPUTS (rough typical silicon values)
lattice constant: 0.543 nm
valley position / (2 pi/a): 0.85
static relative permittivity: 11.7
masses, long. and trans.: 0.92, 0.19 m0
temperature: 300 K
electron density: 1.0e+17 cm^-3
reference transfer q1: 1.0 nm^-1
MAIN ESTIMATE
2 pi/a: 11.571 nm^-1
valley wavevector k0: 9.836 nm^-1
direct f transfer q_f: 13.910 nm^-1
f partners, g partners: 4, 1
e^2/epsilon_0: 18.095 eV nm
Coulomb |V(q1)|: 1.5466 eV nm^3
Coulomb |V(q_f)|: 0.007994 eV nm^3
amplitude ratio: 5.169e-03
squared ratio, formula: 2.671e-05
squared ratio, quadrature: 2.671e-05
squared ratio at k0 fraction 0.83: 2.94e-05
squared ratio at k0 fraction 0.87: 2.43e-05
BLOCH TERMS LEFT OUT
shortest equivalent f transfer: 11.829 nm^-1
squared ratio, one shortest term: 5.11e-05
three terms in phase, unit weights: 3.79e-04
VALENCE SCREENING (Resta model)
valence Fermi wavevector: 18.09 nm^-1
Thomas-Fermi wavevector k: 20.86 nm^-1
kR and screening radius R: 4.700, 0.2253 nm
epsilon at q1, q_f: 11.51, 3.25
factor on squared ratio: 12.6
squared ratio with this factor: 3.36e-04
three Bloch terms, also screened: 3.62e-03
FREE CARRIERS AND THERMAL SPREAD
inverse Debye length beta: 0.0773 nm^-1
free-carrier factor on squared ratio (Debye, upper value): 1.0119
density / band density of states: 0.0036
thermal k, long. and trans.: 0.790, 0.359 nm^-1
f transfer range at energy kT: 12.68 to 15.14 nm^-1
squared ratio, largest transfer: 1.90e-05
squared ratio, smallest transfer: 3.87e-05
CENTRAL CELL
atomic volume: 0.02001 nm^3
equal-volume sphere radius: 0.1684 nm
sphere form factor at q_f: 0.548
plane-wave well depth matching Coulomb at q_f: 0.728 eV
same well / Coulomb amplitude at q1: 0.94 %
no test failed
```
